Fragment-Localised Orbitals and the Charge-Transfer Energy of a Metal–Ligand Bond

Bring a fluoride ion up to a lithium ion. The two attract as charges, the fluoride cloud is distorted by the field of the cation, and some of that cloud spreads into the empty orbitals of lithium. All three effects lower the energy together, and one self-consistent calculation on LiF returns only a total, which also contains the repulsion of the overlapping clouds. To judge how far a metal–ligand bond is more than electrostatics, one needs the energy of a molecule in which the last effect has been switched off.

Some electronic-structure programs offer a setting for this: each occupied orbital may use only the basis functions of its own fragment. The energy is made self-consistent under that constraint, and again without it. The difference is the charge-transfer stabilisation. This guide derives what the setting does, when the difference has a definite sign, and what the number can bear.

**What is being minimised**

Energies are in rydbergs (Ry) and lengths in bohr, so that e² = 2 and the repulsion of two electrons is 2/r. The molecule has N electron pairs in a fixed geometry. The n basis functions are real, centred on atoms and linearly independent, so their overlap matrix S is positive definite. The columns of the n × N matrix T hold the occupied orbitals, which need not be orthogonal. Define

σ = TᵀST,  P = Tσ⁻¹Tᵀ.

P is the density matrix of one spin. It satisfies

PSP = Tσ⁻¹(TᵀST)σ⁻¹Tᵀ = P,
tr(PS) = tr(σ⁻¹TᵀST) = N.

Replacing T by TU, with U invertible, leaves P unchanged: the energy depends on the space the orbitals span, not on the orbitals one by one.

In Hartree–Fock theory

E[P] = 2 tr(hP) + tr(P G[P]) + E_nuc,  G[P] = 2J[P] − K[P],

where h holds the kinetic energy and nuclear attraction, J and K are the Coulomb and exchange matrices, and E_nuc is the nuclear repulsion. G is linear in P and tr(A G[B]) = tr(B G[A]), so the quadratic term contributes twice to the variation:

dE = 2 tr(h dP) + 2 tr(G[P] dP) = 2 tr(F dP),  F = h + G[P].

In Kohn–Sham theory F is defined by the last relation, and what follows holds for any one functional whose energy is a continuous, differentiable function of P.

**Why the constrained energy cannot lie below the full one**

With the setting on, the rows of T belonging to fragment A are nonzero only in the columns of A's own orbitals. For two fragments T consists of two diagonal blocks, T_A and T_B, holding fixed numbers of pairs n_A and n_B.

Such a T describes a proper determinant. If each block has independent columns, so has T, and for any nonzero vector x

xᵀσx = (Tx)ᵀS(Tx) > 0.

So σ is invertible. A lowest energy also exists. Since only the spans matter, each block can be made orthonormal in its own overlap matrix, T_AᵀS_AA T_A = 1. The matrices obeying this form a closed and bounded set, on which σ⁻¹, P and E are continuous, and a continuous function attains its minimum on such a set. The same argument applies without blocks. Call the two minima E_loc and E_full, and let P_loc attain the first.

P_loc comes from an n × N matrix with independent columns. That some entries are zero does not exclude it from the full search. Therefore

E_full ≤ E[P_loc] = E_loc,

and the stabilisation Δ_CT = E_loc − E_full is never negative. If it is zero, P_loc itself attains E_full, so a full minimiser is localised. Conversely, if a full minimiser is localised, then E_loc ≤ E_full and the two are equal.

The proof needs one set of determinants to contain the other. Geometry, basis, functional, integration grid and electron count must be the same in both runs. If the full run is unrestricted and the localised one restricted, the sign still holds, since the full set is larger still. But the difference then also contains any energy gained by letting the two spins differ, so it is not charge transfer alone. The reverse pairing has no guaranteed sign.

**What the constraint holds fixed**

The constraint fixes the Mulliken population of each fragment. Summing the diagonal of PS over A's functions, and using that A's rows of T contain only T_A, gives

Σ_(m in A) (PS)_mm = tr[T_A (σ⁻¹TᵀS)_(A orbitals, A functions)]
= tr[(σ⁻¹TᵀS)_(A orbitals, A functions) T_A]
= tr[(σ⁻¹σ)_AA] = n_A.

The second line moves T_A cyclically under the trace. The third uses that the A columns of T vanish outside A's functions, so the product is the AA block of σ⁻¹(TᵀST). Two spins give 2n_A electrons. "No charge transfer" is thus a statement about basis functions, not about a surface drawn in space: a diffuse function centred on fluorine may reach well into the lithium region.

The user also chooses the charges. Li⁺ with F⁻ asks how much fluoride gives back to the cation. Neutral Li with neutral F asks another question, needs open shells, and gives a different constrained set. Neither of these sets contains the other, so the proof does not order their energies.

**The gradient, with and without the constraint**

Vary T. From σσ⁻¹ = 1,

dσ⁻¹ = −σ⁻¹(dTᵀST + TᵀS dT)σ⁻¹.

Insert this in dP = dT σ⁻¹Tᵀ + Tσ⁻¹dTᵀ + T dσ⁻¹Tᵀ and collect the terms with dT and with dTᵀ:

dP = (1 − PS) dT σ⁻¹Tᵀ + Tσ⁻¹dTᵀ(1 − SP).

The two terms are transposes of each other and F is symmetric, so they contribute equally to dE = 2 tr(F dP):

dE = 4 tr[σ⁻¹TᵀF(1 − PS) dT] = tr(Gradᵀ dT),
Grad = 4(1 − SP)FTσ⁻¹.

A full solution needs every element of Grad to vanish. A localised solution needs this only in the diagonal blocks, since only those elements of T may move. The off-diagonal blocks that remain are the driving force of charge transfer. If any is nonzero, the step dT = −η Grad with small η > 0 changes the energy, to first order in η, by −η tr(GradᵀGrad) < 0, and Δ_CT is strictly positive.

The formula was compared with finite differences for LiF in a smaller basis at 3.0 bohr, along a random allowed displacement from a perturbed localised state. Both gave −1.101291 Ry per unit displacement.

**The equations solved in each cycle**

Hold the orbitals of B fixed and let P_B = T_B(T_BᵀST_B)⁻¹T_Bᵀ. Let R be the columns of 1 − P_BS that belong to A's functions. A trial block c for A then enters through the projected orbitals Rc, which are orthogonal to those of B because

T_BᵀS(1 − P_BS) = T_BᵀS − T_BᵀST_B(T_BᵀST_B)⁻¹T_BᵀS = 0.

Projection subtracts only combinations of B's orbitals, so the total occupied space is unchanged. Normalise by cᵀRᵀSRc = 1. The density matrix splits into

P = P_B + Rc cᵀRᵀ.

With B fixed, dE = 2 tr(F dP) = 4 tr(cᵀRᵀFR dc). Adding Lagrange multipliers for the normalisation, and rotating c so that their symmetric matrix ε is diagonal, gives

(RᵀFR)c = (RᵀSR)c ε.

This is the usual self-consistent eigenvalue problem in A's functions, with the occupied space of B projected out. The procedure is:

1. Start from the orbitals of the isolated fragments.
2. Build P and F for the whole molecule.
3. For each fragment in turn, build R, solve the equation and occupy the lowest n_A solutions.
4. Repeat, extrapolating F from earlier cycles, until the diagonal blocks of Grad are negligible.
5. Remove the constraint and continue from the localised orbitals.

Occupying the lowest solutions is a rule for choosing a stationary point, not a proof of a global minimum. As a test, both energies of the smaller-basis case were also found by direct minimisation, which follows the energy gradient instead of iterating the eigenvalue equation; eigenvalues of blocks of the starting F serve only to scale its steps. This minimisation reproduced −213.715275 Ry (localised) and −213.733019 Ry (full) to within 10⁻⁹ Ry.

**When the printed difference has the wrong sign**

The theorem compares global minima, while a program stops at a stationary point. One electron pair on two sites shows the consequence. Let site 2 lie higher by d, let the hopping element be −t, and let two electrons on the same site have interaction energy U. With amplitudes cos θ and sin θ,

E(θ) = 2d sin²θ − 4t sin θ cos θ + U(cos⁴θ + sin⁴θ).

Take d = t = 0.05 Ry and U = −1 Ry, an attraction chosen to produce two wells. The localised state, with the pair on site 1, has energy U = −1 Ry. Near it put s = sin θ and keep second order, with cos⁴θ ≈ 1 − 2s²:

E ≈ U − 4ts + 2(d − U)s².

The minimum is at s = t/(d − U), and the lowering is 2t²/(d − U) = 0.005/1.05 = 0.00476 Ry. The iterated solution gives −1.004761 Ry, in agreement.

Near site 2 put c = cos θ, so that sin²θ = 1 − c² and sin⁴θ ≈ 1 − 2c²:

E ≈ 2d + U − 4tc + 2(−U − d)c².

The quadratic coefficient is positive because −U > d. With t as small as it is here there is then a second minimum (a large enough t would remove it), at about −0.9 − 0.005/0.95 = −0.90526 Ry. The iteration started on site 2 stays there, at −0.905264 Ry. Used as the "full" energy, it gives a stabilisation of −1 + 0.905 = −0.095 Ry: negative, although this full solution is a true local minimum.

The cure is step 5. If the full search starts from the localised determinant and never accepts a rise in energy, it ends at or below E_loc, whether or not it finds the global minimum. Extrapolated iterations do not guarantee descent, so a negative difference calls for a restart with a descent method. A positive difference does not prove that either minimum is global.

The expansion about site 1 is a case of a general estimate. Let x collect all independent orbital changes open to the full search, including those already allowed under the constraint, since they readjust when the others move. Let g be the gradient at the localised solution and H the matrix of second derivatives. If H is positive definite and the changes are small,

E ≈ E_loc + gᵀx + ½xᵀHx,  x = −H⁻¹g,  Δ_CT ≈ ½gᵀH⁻¹g.

In the pair model g = −4t and H = 4(d − U), which returns 2t²/(d − U). To this order the stabilisation grows as the square of the coupling and falls as the cost of moving charge rises.

**LiF: reading the numbers**

The example is a single LiF molecule in restricted Hartree–Fock theory, with the def2-TZVP basis on Li (14 functions) and def2-TZVPD on F (40 functions). The bond length computed at this level is 2.949 bohr, or 0.156 nm. Li⁺ has one pair and F⁻ has five.

The isolated ions have energies −14.472745 and −198.911650 Ry, together −213.384395 Ry. Three energies of the molecule follow:

unrelaxed ion orbitals: −213.906940 Ry
localised: −213.951881 Ry
full: −213.974709 Ry

The first state also obeys the constraint, so it cannot lie below the second. The successive differences are

frozen interaction: −213.906940 + 213.384395 = −0.522545 Ry
polarisation: −213.906940 + 213.951881 = 0.044941 Ry
charge transfer: −213.951881 + 213.974709 = 0.022828 Ry

The last is 0.31 eV. The total interaction is −0.522545 − 0.044941 − 0.022828 = −0.590314 Ry, or −8.03 eV, relative to separated ions, not neutral atoms. Charge transfer supplies 0.0228/0.5903, about 4 per cent of it. Two point charges would give −2/2.949 = −0.678 Ry. The frozen interaction is weaker by 0.156 Ry, the net effect of orbital overlap and the finite extent of the ions, which this scheme does not separate.

In the full solution lithium holds 2.09 electrons by Mulliken count, against 2 in the localised one. The 0.09 electron gained depends on the basis, as the population itself does.

The full energy agreed within 10⁻⁶ Ry with a standard calculation begun from a different guess. This supports the solution without proving it global.

**Which way the charge moves**

The constraint can be lifted for one fragment at a time. Let the F⁻ orbitals use all functions while the Li⁺ orbital keeps its own. Every localised determinant is allowed in this search, and everything allowed in it is allowed in the full one, so its lowest energy lies between E_full and E_loc.

Freeing F⁻ alone gains 0.022727 Ry; freeing Li⁺ alone gains 0.000107 Ry. The stabilisation at this level therefore comes almost wholly from fluoride orbitals spreading onto lithium functions. The gains add to 0.022834 Ry, against 0.022828 Ry when both are free. Such a sum need not match the total, because each gain is measured with the other fragment still confined.

**What the choice of basis does**

Releasing the constraint also lets each ion repair defects of its own basis with its partner's functions. This can be estimated by giving each isolated ion the partner's functions without its nucleus or electrons. The gains are 0.000007 Ry for Li⁺ and 0.000034 Ry for F⁻. Subtracting them gives

0.022828 − 0.000007 − 0.000034 = 0.022787 Ry,

still 0.31 eV. Two cautions apply. The theorem covers the raw difference; a corrected value has no guaranteed sign. And the correction is found for free ions, so it does not detect a fragment basis too poor to describe the ion's distortion in its partner's field. Whatever part of that defect the partner's functions repair is counted as charge transfer.

The opposite extreme fails too. Suppose each fragment's own functions are enlarged until they can represent any orbital. The occupied orbitals of the full solution can then be shared out, n_A to one fragment and n_B to the other, and each fitted as closely as desired by its own fragment's functions. By continuity E_loc approaches E_full, and Δ_CT tends to zero whatever the bond. The quantity has no useful complete-basis limit.

The two bases used here do not show that limit. The smaller one (def2-SVP on Li, def2-SVPD on F) gives 0.0177 Ry at 3.0 bohr. The larger one, interpolated to the same distance from the values at 2.949 and 3.101 bohr, gives about 0.021 Ry. In these raw values the smaller basis is lower by roughly one sixth. Its superposition error, which is larger than that of the larger basis, has not been subtracted; subtracting it would widen the gap.

At 8 bohr the smaller basis still gives 0.0008 Ry, about 5 per cent of its value at 3.0 bohr. This value belongs to the restricted, ionic state; at that distance unrestricted Hartree–Fock places two neutral atoms lower in energy. How much of this residue is transfer and how much is better-described polarisation was not determined, so small long-range values should not be read as bonding.

**Against the real molecule**

LiF is evaporated to make thin films, at temperatures of very roughly 1100 K. The computed bond length is close to the real one, roughly 0.16 nm. Among the effects neglected so far, three are considered here, and the first two are sized:

Exchange and correlation. With bond length and basis held fixed, the PBE0 functional gives 0.0285 Ry, 25 per cent above Hartree–Fock. This measures sensitivity to the method; PBE0 is not an exact reference.

Bond motion. The computed vibrational quantum corresponds to 1347 K. In the harmonic approximation, with reduced mass μ and angular frequency ω, the mean square displacement is

⟨x²⟩ = (ħ/2μω) coth(ħω/2k_BT),

which at 1100 K gives a root mean square of 0.152 bohr, zero-point motion included. Shortening the bond by this amount raises Δ_CT to 0.0283 Ry; lengthening it lowers Δ_CT to 0.0183 Ry. The average of the two is 0.0233 Ry, only 2 per cent above the value at rest. To second order in x this is also the harmonic thermal average, because the linear term cancels. In this approximation motion spreads the value much more than it shifts the mean. Anharmonicity and rotation, which this approximation leaves out, lengthen the mean bond by roughly 0.05 bohr at this temperature. At the slope above, about 0.033 Ry per bohr, that lowers Δ_CT by about 0.0016 Ry, or 7 per cent, which outweighs the harmonic rise: the thermal average of the real molecule lies a few per cent below the value at rest, not above it.

Surroundings. Real LiF vapour also contains larger molecules, such as dimers, in which each lithium has more than one fluorine neighbour. The single-molecule value does not describe them, and the change was not computed.

In the larger basis, the number this model deserves is therefore about 0.3 to 0.4 eV for the isolated molecule at rest. That is the range between the two methods, not a bound, and a change of basis moves the value as well.

**Choosing the setting for other precursors**

Choose fragments and charges that match the question, and state them with the result. For closed-shell fragments the equations above apply as they stand. Use an atom-centred basis that describes each fragment's polarisation without covering its partner, and compare complexes only in the same kind of basis and with the same functional. Report the raw difference beside any correction.

Hold the geometry fixed within each pair of runs. Between complexes, remember that bond length matters: in LiF a change of 0.15 bohr moves Δ_CT by 20 to 24 per cent, so a difference of that size between two ligands may reflect distance rather than electronic character. Computing both at a common metal–ligand distance removes the difference in length, but the result still depends on the distance chosen, and ligands of different size overlap the metal differently there. Compare them at several common distances as well as at their own bond lengths. The remaining figures are in the numerical output below.

Computed values

```
Basis functions, large basis: 54 (count)
Basis functions on Li: 14 (count)
Basis functions on F: 40 (count)
LiF bond length, HF: 2.9490 bohr
LiF bond length, HF: 0.15606 nm
Isolated Li+ energy: -14.472745 Ry
Isolated F- energy: -198.911650 Ry
Frozen-orbital energy: -213.906940 Ry
Localised energy: -213.951881 Ry
Full energy: -213.974709 Ry
Localised SCF cycles: 8 (count)
Full SCF cycles: 7 (count)
Point-charge attraction: -0.678185 Ry
Frozen interaction: -0.522545 Ry
Polarisation stabilisation: 0.044941 Ry
CT stabilisation, raw: 0.022828 Ry
CT stabilisation, raw: 0.3106 eV
Total interaction of ions: -0.590314 Ry
Total interaction of ions: -8.0316 eV
Gain, only F- orbitals spread: 0.022727 Ry
Gain, only Li+ orbital spreads: 0.000107 Ry
Superposition gain of Li+: 0.000007 Ry
Superposition gain of F-: 0.000034 Ry
CT stabilisation, corrected: 0.022787 Ry
CT stabilisation, corrected: 0.3100 eV
Li electrons, localised: 2.00000 e
Li electrons, full: 2.08750 e
PBE0 CT stabilisation, raw: 0.028539 Ry
PBE0 minus HF CT: 0.005711 Ry
Temperature, rough: 1100 K
Vibrational quantum / k_B: 1347.1 K
Thermal rms bond displacement: 0.1522 bohr
CT at bond minus rms: 0.028304 Ry
CT at bond plus rms: 0.018324 Ry
Small-basis distance: 3.0 bohr
Small-basis localised energy: -213.715275 Ry
Small-basis full energy: -213.733019 Ry
Small-basis CT, raw: 0.017744 Ry
Small-basis CT at 8 bohr: 0.00083872 Ry
Direct minus SCF, localised: 0.0000000001 Ry
Direct minus SCF, full: 0.0000000000 Ry
Gradient test, numeric: -1.101291 Ry
Gradient test, analytic: -1.101291 Ry
Pair model site gap: 0.05 Ry
Pair model hopping: 0.05 Ry
Pair model on-site energy: -1.00 Ry
Pair localised on site 1: -1.000000 Ry
Pair full global minimum: -1.004761 Ry
Pair full local minimum: -0.905264 Ry
```
